# Electron Counting and the Dimer Number of GaAs(001)-(2×N): a program that tests the result

```python
# Result under test: an As-dimerized GaAs(001)-(2xN) surface with a complete
# Ga second layer, D top As dimers and no Ga-Ga bonds has an excess of
# Q = 3N - 4D electrons per cell after all bonds and As dangling orbitals are
# filled and Ga dangling orbitals left empty. Q = 0 requires D = 3N/4.
# x: dimer-bond direction (period 2), y: direction of period N, z: outward.
# Lengths are in nm and energies in eV. The sp3 parameters are rough.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

LATTICE = 0.565
SPACING = LATTICE / np.sqrt(2)
HEIGHT = LATTICE / 4
BOND = LATTICE * np.sqrt(3) / 4
DIMER = 0.250
RELAX = 0.030
CUTOFF = 0.29
LAYERS = 7
LEVELS = {"Ga": (-11.5, -5.7), "As": (-18.9, -9.0)}   # s and p levels
ETA = (-1.3, 1.4, 2.2, -0.6)      # ss-sigma, sp-sigma, pp-sigma, pp-pi
HBAR2_M = const.hbar**2 / const.m_e / const.e * 1e18  # eV nm^2
VALENCE = {"Ga": 3.0, "As": 5.0}


def formula_excess(n, d):
    return 3 * n - 4 * d


def build(n, rows, relax=RELAX, third_layer_dimer=False):
    """Coordinates of a slab; rows lists the occupied top dimer sites."""
    offsets = [(0, 0), (0, 0.5), (0.5, 0.5), (0.5, 0)]
    species, layer_of, pos = [], [], []
    for layer in range(LAYERS):
        ox, oy = offsets[layer % 4]
        for i in range(2):
            for j in range(n):
                r = np.array([(i + ox) * SPACING, (j + oy) * SPACING,
                              -layer * HEIGHT])
                if layer == 0 and j not in rows:
                    continue
                if layer == 1 and third_layer_dimer and j == 2:
                    continue
                exposed = layer == 2 and third_layer_dimer and j == 2
                if layer == 0 or exposed:
                    centre = (0.5 + ox) * SPACING
                    r[0] = centre + (2 * i - 1) * DIMER / 2
                    shift = (SPACING - DIMER) / 2
                    r[2] += np.sqrt(HEIGHT**2 - shift**2) - HEIGHT
                if layer == 1:
                    gone = [j not in rows, (j + 1) % n not in rows]
                    if sum(gone) == 1:
                        side = -1 if gone[0] else 1
                        missing = np.array([0, side * SPACING / 2, HEIGHT])
                        r -= relax * missing / BOND
                species.append("As" if layer % 2 == 0 else "Ga")
                layer_of.append(layer)
                pos.append(r)
    return species, np.array(layer_of), np.array(pos), n


def find_bonds(slab):
    """All ordered neighbour pairs, including periodic images."""
    _, _, pos, n = slab
    found = []
    for p in (-1, 0, 1):
        for q in (-1, 0, 1):
            image = np.array([2 * p * SPACING, n * q * SPACING, 0])
            diff = pos[None, :, :] + image - pos[:, None, :]
            dist = np.linalg.norm(diff, axis=2)
            for a, b in np.argwhere((dist > 0.01) & (dist < CUTOFF)):
                found.append((a, b, diff[a, b], p, q))
    return found


def electron_number(slab):
    """Neutral count; back-face atoms keep half their valence electrons."""
    species, layer_of, _, _ = slab
    return sum(VALENCE[sp] * (0.5 if la == LAYERS - 1 else 1.0)
               for sp, la in zip(species, layer_of))


def network_excess(slab):
    """Electrons left after filling bonds and As dangling orbitals."""
    species, layer_of, _, _ = slab
    pairs = find_bonds(slab)
    coord = np.bincount([b[0] for b in pairs], minlength=len(species))
    lone = sum(4 - c for sp, la, c in zip(species, layer_of, coord)
               if sp == "As" and la < LAYERS - 1)
    return electron_number(slab) - 2 * (len(pairs) / 2 + lone)


def hopping(vector):
    """Two-centre sp3 matrix, rows on first atom, columns on second."""
    dist = np.linalg.norm(vector)
    u = vector / dist
    ss, sp, pps, ppp = np.array(ETA) * HBAR2_M / dist**2
    block = np.zeros((4, 4))
    block[0, 0] = ss
    block[0, 1:] = sp * u
    block[1:, 0] = -sp * u
    block[1:, 1:] = (pps - ppp) * np.outer(u, u) + ppp * np.eye(3)
    return block


def hybrid(direction):
    return np.concatenate([[0.5], np.sqrt(0.75) * np.asarray(direction)])


def hamiltonians(slab):
    """Bloch matrices on a 4x4 mesh reduced by symmetry, with weights."""
    species, layer_of, _, _ = slab
    size = len(species)
    onsite = np.zeros((size, 4, size, 4), complex)
    for a, sp in enumerate(species):
        es, ep = LEVELS[sp]
        onsite[a, :, a, :] = np.diag([es, ep, ep, ep])
        if layer_of[a] == LAYERS - 1:      # remove outward back-face hybrids
            for side in (-1, 1):
                h = hybrid(np.array([0, side * SPACING / 2, -HEIGHT]) / BOND)
                onsite[a, :, a, :] += 1000.0 * np.outer(h, h)
    hops = [(a, b, hopping(v), p, q) for a, b, v, p, q in find_bonds(slab)]
    for kx, wx in ((0, 0.25), (0.25, 0.5), (0.5, 0.25)):
        for ky, wy in ((0, 0.25), (0.25, 0.5), (0.5, 0.25)):
            ham = onsite.copy()
            for a, b, block, p, q in hops:
                phase = np.exp(2j * np.pi * (kx * p + ky * q))
                ham[a, :, b, :] += block * phase
            yield wx * wy, ham.reshape(4 * size, 4 * size)


def spectrum(slab):
    weights, bands = [], []
    for w, ham in hamiltonians(slab):
        weights.append(w)
        bands.append(np.linalg.eigvalsh(ham))
    return np.array(weights), np.array(bands)


def band_edges(bands, filled):
    return bands[:, filled - 1].max(), bands[:, filled].min()


def spectral_excess(slab, bands, energy):
    counts = set((bands < energy).sum(axis=1).tolist())
    assert len(counts) == 1, "a band crosses the common reference energy"
    return electron_number(slab) - 2 * counts.pop()


# Bond-network count for every dimer number and N up to eight.
# The vacancies lie side by side here. For (8, 6) the states below the
# reference energy match this count only if dimers separate the vacancies.
solutions = []
for n in range(1, 9):
    for d in range(n + 1):
        q_network = network_excess(build(n, range(d)))
        assert abs(q_network - formula_excess(n, d)) < 1e-9
        if abs(q_network) < 1e-9:
            solutions.append((n, d))
assert solutions[0] == (4, 3)
assert all(4 * d == 3 * n for n, d in solutions)

# Bulk zone-centre gap: matrix diagonalization against closed expression
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
coupling = sum(hopping(v * LATTICE / 4) for v in tetra)
bulk = np.zeros((8, 8))
bulk[:4, :4] = np.diag([LEVELS["Ga"][0]] + [LEVELS["Ga"][1]] * 3)
bulk[4:, 4:] = np.diag([LEVELS["As"][0]] + [LEVELS["As"][1]] * 3)
bulk[:4, 4:], bulk[4:, :4] = coupling, coupling.T
bulk_levels = np.linalg.eigvalsh(bulk)
bulk_gap = bulk_levels[4] - bulk_levels[3]
scale = HBAR2_M / BOND**2
(sg, pg), (sa, pa) = LEVELS["Ga"], LEVELS["As"]
s_upper = (sg + sa) / 2 + np.hypot((sg - sa) / 2, 4 * ETA[0] * scale)
p_lower = (pg + pa) / 2 - np.hypot(
    (pg - pa) / 2, 4 / 3 * (ETA[2] + 2 * ETA[3]) * scale)
assert abs(bulk_gap - (s_upper - p_lower)) < 1e-8

# Tight-binding spectrum of the three-dimer (2x4) surface
N, D = solutions[0]
main = build(N, range(D))
weights, main_bands = spectrum(main)
total = electron_number(main)
filled = int(round(total / 2))
assert abs(total - 2 * filled) < 1e-9
top, bottom = band_edges(main_bands, filled)
gap = bottom - top
assert gap > 0.1
reference = (top + bottom) / 2

# Count states below the same energy for one vacancy per cell, and N=D=1
family = []
for n in range(1, 7):
    d = max(1, n - 1)
    slab = build(n, range(d))
    bands = main_bands if (n, d) == (N, D) else spectrum(slab)[1]
    q_states = spectral_excess(slab, bands, reference)
    assert abs(q_states - formula_excess(n, d)) < 1e-9
    electrons = int(round(electron_number(slab)))
    own_gap = 0.0
    if electrons % 2 == 0:
        lo, hi = band_edges(bands, electrons // 2)
        own_gap = max(0.0, hi - lo)
    family.append((n, d, q_states, own_gap))

# Alternative: two top dimers, two Ga removed, one third-layer As dimer
other = build(4, range(2), third_layer_dimer=True)
q_other_network = network_excess(other)
other_bands = spectrum(other)[1]
q_other_states = spectral_excess(other, other_bands, reference)
assert abs(q_other_network) < 1e-9 and abs(q_other_states) < 1e-9
other_edges = band_edges(other_bands, int(round(electron_number(other) / 2)))

# Effect of the chosen trench displacement on the model gap
flat_bands = spectrum(build(N, range(D), relax=0.0))[1]
flat_edges = band_edges(flat_bands, filled)

# Occupation of dangling hybrids in the neutral three-dimer surface
directions = {}
for a, b, v, p, q in find_bonds(main):
    directions.setdefault(a, []).append(v / np.linalg.norm(v))
dangling = {"As": [], "Ga": []}
for a, dirs in directions.items():
    if len(dirs) == 3 and main[1][a] < 2:
        outward = -np.sum(dirs, axis=0)
        outward /= np.linalg.norm(outward)
        dangling[main[0][a]].append((a, hybrid(outward)))
assert len(dangling["As"]) == 2 * D
assert len(dangling["Ga"]) == 4 * (N - D)
occupation = {"As": 0.0, "Ga": 0.0}
for w, ham in hamiltonians(main):
    vectors = np.linalg.eigh(ham)[1][:, :filled]
    for sp, orbitals in dangling.items():
        for a, h in orbitals:
            amplitude = h @ vectors[4 * a:4 * a + 4]
            occupation[sp] += (2 * w * np.sum(abs(amplitude)**2)
                               / len(orbitals))
assert occupation["As"] > 1.3 and occupation["Ga"] < 0.7

# Thermal excitation with the chemical potential fixed by neutrality
temperature = 850.0
kt = const.k * temperature / const.e


def thermal_number(mu):
    return 2 * np.sum(weights[:, None] * expit((mu - main_bands) / kt))


mu = brentq(lambda m: thermal_number(m) - total, top - 1, bottom + 1)
upper = main_bands > reference
excited = 2 * np.sum(weights[:, None] * upper * expit((mu - main_bands) / kt))

# Charge transferred from a depleted doped bulk
area = 2 * N * SPACING**2
cell_density = 1e14 / area
doping, barrier, permittivity = 1e18, 0.7, 13.0
sheet = np.sqrt(2 * permittivity * const.epsilon_0 * doping * 1e6
                * barrier / const.e) * 1e-4
per_cell = sheet / cell_density

print(f"Lattice constant (rough input): {LATTICE:.3f} nm")
print(f"Smallest solution: N = {N}, D = {D}")
print("Bond-count solutions up to N = 8 (N, D):", solutions)
print(f"Electrons available, top As: {10 * D}")
print(f"Electrons available, Ga upward bonds: {3 * N}")
print(f"Electrons available, total: {10 * D + 3 * N}")
print(f"Electrons required: {14 * D}")
print(f"As dangling orbitals per cell: {len(dangling['As'])}")
print(f"Ga dangling orbitals per cell: {len(dangling['Ga'])}")
for n in range(1, 5):
    values = [formula_excess(n, d) for d in range(n + 1)]
    print(f"Excess electrons, N = {n}, D = 0..{n}: {values}")
print(f"Cell size: {2 * SPACING:.3f} nm x {N * SPACING:.3f} nm")
print(f"Cell area: {area:.3f} nm^2")
print(f"Top-layer As coverage: {D / N:.2f} monolayer")
print(f"One electron per cell: {cell_density:.2e} cm^-2")
full = -formula_excess(N, N)
print(f"Missing electrons, four dimers in (2x4): {full} per cell")
print(f"Same shortage as sheet density: {full * cell_density:.2e} cm^-2")
print("sp3 s,p levels, Ga (rough input):", LEVELS["Ga"], "eV")
print("sp3 s,p levels, As (rough input):", LEVELS["As"], "eV")
print("Coupling factors ss, sp, pp-sigma, pp-pi:", ETA)
print(f"As dimer length (input): {DIMER:.3f} nm")
print(f"Trench Ga displacement (input): {RELAX:.3f} nm")
print(f"Model bulk gap at zone centre: {bulk_gap:.2f} eV")
print(f"Slab: {LAYERS} layers, {len(main[0])} atoms, {total:.0f} electrons")
print(f"Three-dimer slab gap on k mesh: {gap:.2f} eV")
flat_gap = flat_edges[1] - flat_edges[0]
print(f"Edge separation without Ga displacement: {flat_gap:.2f} eV")
print(f"Common reference energy: {reference:.2f} eV")
for n, d, q_states, own_gap in family:
    print(f"State count N={n}, D={d}: excess {q_states:+.0f} electrons; "
          f"gap at neutral filling {own_gap:.2f} eV")
print(f"Mean As dangling-hybrid occupation: {occupation['As']:.2f} electrons")
print(f"Mean Ga dangling-hybrid occupation: {occupation['Ga']:.2f} electrons")
print(f"Third-layer-dimer structure, excess: {q_other_states:.0f} electrons")
print(f"Third-layer-dimer slab gap: {other_edges[1] - other_edges[0]:.2f} eV")
alpha_excess = network_excess(build(4, range(2)))
print(f"Two dimers, full Ga, bond-count excess: {alpha_excess:.0f} electrons")
print(f"Ga-Ga bonds that would absorb it: {alpha_excess / 2:.0f}")
print(f"Temperature (input): {temperature:.0f} K")
print(f"Thermally excited electrons in slab: {excited:.2e} per cell")
print(f"Bulk doping (input): {doping:.1e} cm^-3")
print(f"Surface barrier (input): {barrier:.2f} eV")
print(f"Relative permittivity (rough input): {permittivity:.1f}")
print(f"Depletion sheet density: {sheet:.2e} cm^-2")
print(f"Doping charge per (2x4) cell: {per_cell:.3f} electrons")
print(f"Cells sharing one doping electron: {1 / per_cell:.0f}")
print("success")
```

Running it gives:

```
Lattice constant (rough input): 0.565 nm
Smallest solution: N = 4, D = 3
Bond-count solutions up to N = 8 (N, D): [(4, 3), (8, 6)]
Electrons available, top As: 30
Electrons available, Ga upward bonds: 12
Electrons available, total: 42
Electrons required: 42
As dangling orbitals per cell: 6
Ga dangling orbitals per cell: 4
Excess electrons, N = 1, D = 0..1: [3, -1]
Excess electrons, N = 2, D = 0..2: [6, 2, -2]
Excess electrons, N = 3, D = 0..3: [9, 5, 1, -3]
Excess electrons, N = 4, D = 0..4: [12, 8, 4, 0, -4]
Cell size: 0.799 nm x 1.598 nm
Cell area: 1.277 nm^2
Top-layer As coverage: 0.75 monolayer
One electron per cell: 7.83e+13 cm^-2
Missing electrons, four dimers in (2x4): 4 per cell
Same shortage as sheet density: 3.13e+14 cm^-2
sp3 s,p levels, Ga (rough input): (-11.5, -5.7) eV
sp3 s,p levels, As (rough input): (-18.9, -9.0) eV
Coupling factors ss, sp, pp-sigma, pp-pi: (-1.3, 1.4, 2.2, -0.6)
As dimer length (input): 0.250 nm
Trench Ga displacement (input): 0.030 nm
Model bulk gap at zone centre: 2.10 eV
Slab: 7 layers, 54 atoms, 202 electrons
Three-dimer slab gap on k mesh: 1.63 eV
Edge separation without Ga displacement: 1.17 eV
Common reference energy: -8.53 eV
State count N=1, D=1: excess -1 electrons; gap at neutral filling 0.00 eV
State count N=2, D=1: excess +2 electrons; gap at neutral filling 0.00 eV
State count N=3, D=2: excess +1 electrons; gap at neutral filling 0.00 eV
State count N=4, D=3: excess +0 electrons; gap at neutral filling 1.63 eV
State count N=5, D=4: excess -1 electrons; gap at neutral filling 0.00 eV
State count N=6, D=5: excess -2 electrons; gap at neutral filling 0.02 eV
Mean As dangling-hybrid occupation: 1.72 electrons
Mean Ga dangling-hybrid occupation: 0.33 electrons
Third-layer-dimer structure, excess: 0 electrons
Third-layer-dimer slab gap: 1.69 eV
Two dimers, full Ga, bond-count excess: 4 electrons
Ga-Ga bonds that would absorb it: 2
Temperature (input): 850 K
Thermally excited electrons in slab: 1.64e-05 per cell
Bulk doping (input): 1.0e+18 cm^-3
Surface barrier (input): 0.70 eV
Relative permittivity (rough input): 13.0
Depletion sheet density: 3.17e+12 cm^-2
Doping charge per (2x4) cell: 0.040 electrons
Cells sharing one doping electron: 25
success
```
